**Laguerre pseudostates, equivalent quadrature weights and J-matrix phases**

The program tests that diagonalising the free radial Hamiltonian in $N$ Laguerre functions of fixed exponent $\kappa$ is a Gauss rule in $x=(E-\kappa^2/2)/(E+\kappa^2/2)$. The weights are $\omega_j=[w_j/w(x_j)]\,dE/dx$, where $w_j$ are the Gauss weights and $w(x)$ is the weight function. For $l=0,1,2$ it asserts that matrices, levels and eigenvectors obtained by radial integration agree with the derived formulas. It also asserts that a two-point rule is exact for $\langle(T+\tfrac12)^{-q}\rangle$ at $q=1,2$ and fails at $q=3$, with $T$ the kinetic energy. The J-matrix phase shift is compared with a Lippmann-Schwinger solution for the same truncated potential at $N=2$, and with direct integration for the static field of hydrogen. The output shows five points reproducing $\langle T\rangle=0.5$ Ha for the 1s orbital but giving 0.9167 instead of 1.25 Ha² for $\langle T^2\rangle$. The s-wave phase at $k=0.5$ bohr⁻¹ is 1.0447 rad at $N=80$, within 0.0001 rad of integration, but this closeness depends on the size chosen. The error at fixed $k$ oscillates with $N$ under a shrinking envelope, and at the nearby sizes $N=78$ and 81 it is about 0.0006 and 0.0005 rad. The p-wave error oscillates in the same way: the phase is about 2% high at $N=80$, which lies on a peak, while the error nearly vanishes at $N=78$. The root-mean-square error over ten momenta falls between $N=20$ and $N=80$ for both waves.

## Numerical check

```python
# RESULT UNDER TEST (Hartree atomic units)
# Diagonalising H0 = -1/2 d2/dr2 + l(l+1)/(2r^2) in N Laguerre functions
#   phi_n = sqrt(n!/(n+2l+1)!) (2 kappa r)^(l+1) exp(-kappa r) L_n^(2l+1)(2 kappa r)
# is an N-point Gauss rule in x = (E-kappa^2/2)/(E+kappa^2/2) = cos(theta).
# Eigenvectors are sqrt(omega_j) times the expansion coefficients s_n(E_j) of
# the energy-normalised continuum wave, omega_j = (w_j/w(x_j)) dE/dx.
# With a potential kept only inside the N functions the phase shift is
#   tan(delta) = -(s_{N-1} + g J s_N)/(c_{N-1} + g J c_N),
# c_n: cosine-like coefficients, g: last diagonal element of (H-ES)^-1,
# J: matrix element of H0-E between functions N-1 and N.
import numpy as np
from math import factorial, pi, sqrt
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import (eval_genlaguerre, gammaln, roots_gegenbauer,
                           spherical_jn, spherical_yn)


def radial_grid(r_max, count):
    t, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * r_max * (t + 1), 0.5 * r_max * w


def basis(l, kappa, size, r):
    x = 2 * kappa * r
    return np.array([np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * l + 2)) - x / 2)
                     * x**(l + 1) * eval_genlaguerre(n, 2 * l + 1, x)
                     for n in range(size)])


def basis_slope(l, kappa, size, r):
    x = 2 * kappa * r
    rows = []
    for n in range(size):
        lag = eval_genlaguerre(n, 2 * l + 1, x)
        dlag = -eval_genlaguerre(n - 1, 2 * l + 2, x) if n > 0 else 0 * x
        norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * l + 2)) - x / 2)
        rows.append(2 * kappa * norm * x**l * ((l + 1 - x / 2) * lag + x * dlag))
    return np.array(rows)


def b_coef(l, n):
    return 0.5 * np.sqrt(n * (n + 2 * l + 1.0))


def h0_and_overlap(l, kappa, size):
    n = np.arange(size)
    off = -b_coef(l, n[1:]) / kappa
    overlap = np.diag((n + l + 1) / kappa) + np.diag(off, 1) + np.diag(off, -1)
    return np.diag(kappa * (n + l + 1.0)) - 0.5 * kappa**2 * overlap, overlap


def recur(l, x, first, second, top):
    out = [first, second]
    for n in range(1, top):
        out.append(((n + l + 1) * x * out[n] - b_coef(l, n) * out[n - 1])
                   / b_coef(l, n + 1))
    return np.array(out[:top + 1])


def polys(l, x, top):
    return recur(l, x, 1.0 + 0 * x, (l + 1) * x / b_coef(l, 1), top)


def x_of_k(kappa, k):
    return (k**2 - kappa**2) / (k**2 + kappa**2)


def s_zero(l, kappa, k):
    sine = 2 * k * kappa / (k**2 + kappa**2)
    return (np.sqrt(2 / (pi * k)) * 2**l * factorial(l) * sine**(l + 1)
            / sqrt(factorial(2 * l + 1)))


def weight_factor(l):
    return 2 / pi * (2**l * factorial(l))**2 / factorial(2 * l + 1)


def principal_value(l, x, function):
    return quad(lambda y: weight_factor(l) * (1 - y * y)**(l + 0.5) * function(y),
                -1, 1, weight='cauchy', wvar=x, epsabs=1e-10, limit=200)[0]


def c_direct(l, kappa, k, n):
    x = x_of_k(kappa, k)
    integral = principal_value(l, x, lambda y: polys(l, y, max(n, 1))[n])
    return (1 - x) / (pi * kappa * s_zero(l, kappa, k)) * integral


def free_wave(l, k, r):
    return np.sqrt(2 / (pi * k)) * k * r * spherical_jn(l, k * r)


def static_potential(r):
    return -(1 + 1 / r) * np.exp(-2 * r)


def j_matrix(l, kappa, size, k, potential):
    h0, overlap = h0_and_overlap(l, kappa, size)
    energies, vectors = eigh(h0 + potential[:size, :size], overlap)
    x = x_of_k(kappa, k)
    s = s_zero(l, kappa, k) * polys(l, x, size)
    c = recur(l, x, c_direct(l, kappa, k, 0), c_direct(l, kappa, k, 1), size)
    g = np.sum(vectors[-1]**2 / (energies - k**2 / 2))
    link = (k**2 + kappa**2) / (2 * kappa) * b_coef(l, size)
    tangent = -(s[size - 1] + g * link * s[size]) / (c[size - 1] + g * link * c[size])
    return tangent, (s[size - 1], s[size], c[size - 1], c[size], g, link)


def integrated_phase(l, k):
    r0, r1 = 1e-3, 20.0
    start = [r0**(l + 1) * (1 - r0 / (l + 1)),
             (l + 1) * r0**l - (l + 2) * r0**(l + 1) / (l + 1)]
    run = solve_ivp(lambda r, u: [u[1], (l * (l + 1) / r**2
                    + 2 * static_potential(r) - k**2) * u[0]],
                    (r0, r1), start, method='DOP853', rtol=1e-10, atol=1e-14)
    u, du = run.y[:, -1]
    z = k * r1
    f, df = z * spherical_jn(l, z), k * (spherical_jn(l, z)
                                         + z * spherical_jn(l, z, True))
    q, dq = -z * spherical_yn(l, z), -k * (spherical_yn(l, z)
                                           + z * spherical_yn(l, z, True))
    return np.arctan((u * df - du * f) / (du * q - u * dq)) % pi


def phase_gap(a, b):
    return (a - b + pi / 2) % pi - pi / 2


# --- matrices, nodes, weights and eigenvectors against direct integration
r, wr = radial_grid(60.0, 800)
for l in (0, 1, 2):
    kappa, size = 0.8, 6
    f, df = basis(l, kappa, size, r), basis_slope(l, kappa, size, r)
    h0, overlap = h0_and_overlap(l, kappa, size)
    assert np.allclose((f * wr) @ f.T, overlap, atol=1e-9)
    h_def = 0.5 * (df * wr) @ df.T + (f * wr * l * (l + 1) / (2 * r**2)) @ f.T
    assert np.allclose(h_def, h0, atol=1e-9)
    energy, gam = eigh(h_def, (f * wr) @ f.T)
    gam = gam * np.sign(gam[0])
    nodes, gauss = roots_gegenbauer(size, l + 1)
    gauss = gauss * weight_factor(l)
    assert np.allclose(energy, kappa**2 / 2 * (1 + nodes) / (1 - nodes), rtol=1e-7)
    omega = (gauss / (weight_factor(l) * (1 - nodes**2)**(l + 0.5))
             * kappa**2 / (1 - nodes)**2)
    for j in range(size):
        wave = free_wave(l, sqrt(2 * energy[j]), r)
        s_numeric = (f / r * wr) @ wave
        assert np.allclose(gam[:, j], sqrt(omega[j]) * s_numeric, atol=1e-7)
    h = 1e-5
    slope = (polys(l, nodes + h, size)[size] - polys(l, nodes - h, size)[size]) / (2 * h)
    darboux = b_coef(l, size) * slope * polys(l, nodes, size)[size - 1]
    assert np.allclose(1 / gauss, darboux, rtol=1e-6)

# --- sharp limit of exactness: N = 2, f = (E+1/2)^-q, state phi_0 (kappa=1, l=0)
rr, wrr = radial_grid(45.0, 1500)
kk, wk = radial_grid(40.0, 600)
amplitude = sqrt(2 / pi) * np.sin(np.outer(kk, rr)) @ (wrr * basis(0, 1.0, 1, rr)[0])
h0, overlap = h0_and_overlap(0, 1.0, 2)
e2, v2 = eigh(h0, overlap)
pop2 = (overlap @ v2)[0]**2
exactness = []
for q in (1, 2, 3):
    true = np.sum(wk * amplitude**2 * (kk**2 / 2 + 0.5)**(-q))
    exactness.append((q, np.sum(pop2 * (e2 + 0.5)**(-q)), true))
assert all(abs(row[1] - row[2]) < 1e-8 for row in exactness[:2])
assert abs(exactness[2][1] - exactness[2][2]) > 1e-2

# --- worked quadrature: hydrogen 1s kinetic-energy distribution, N = 5
N5 = 5
h0, overlap = h0_and_overlap(0, 1.0, N5)
e5, v5 = eigh(h0, overlap)
x5 = (e5 - 0.5) / (e5 + 0.5)
omega5 = v5[0]**2 / s_zero(0, 1.0, np.sqrt(2 * e5))**2
gauss5 = 1 / np.sum(np.arange(1, N5 + 1)[:, None] * polys(0, x5, N5)[:N5]**2, axis=0)
pop5 = (overlap @ v5)[0]**2
orbital = basis(0, 1.0, 1, r)[0]
density5 = np.array([np.sum(wr * orbital * free_wave(0, sqrt(2 * e), r))**2 for e in e5])
assert np.allclose(pop5 / omega5, density5, rtol=1e-6)


def level(j):
    return 0.5 / np.tan(j * pi / (2 * (N5 + 1)))**2


j5 = np.arange(N5, 0, -1)
assert np.allclose(omega5, -(level(j5 + 1e-4) - level(j5 - 1e-4)) / 2e-4, rtol=1e-5)
kinetic = 0.5 * np.sum(wr * basis_slope(0, 1.0, 1, r)[0]**2)
# second derivative of 2 r exp(-r) is 2 (r-2) exp(-r)
kinetic_sq = np.sum(wr * ((r - 2) * np.exp(-r))**2)
assert abs(pop5.sum() - np.sum(wr * orbital**2)) < 1e-9
assert abs(np.sum(pop5 * e5) - kinetic) < 1e-9
assert abs(kinetic_sq - np.sum(pop5 * e5**2) - 2 / (N5 + 1)) < 1e-8

# --- cosine-like coefficients
k = 0.5
theta = np.arccos(x_of_k(1.0, k))
for n in range(3):
    closed = -sqrt(2 / (pi * k)) * np.cos((n + 1) * theta) / sqrt(n + 1)
    assert abs(c_direct(0, 1.0, k, n) - closed) < 1e-7
h0, overlap = h0_and_overlap(1, 1.0, 3)
rows = (h0 - k**2 / 2 * overlap) @ np.array([c_direct(1, 1.0, k, n) for n in range(3)])
assert abs(rows[0] - 1 / (pi * s_zero(1, 1.0, k))) < 1e-6 and abs(rows[1]) < 1e-6

# --- phase shifts in the static field of hydrogen
rv, wv = radial_grid(20.0, 500)
pot = {}
for l in (0, 1):
    fv = basis(l, 1.0, 80, rv)
    pot[l] = (fv * wv * static_potential(rv)) @ fv.T

# the truncated potential solved through the Lippmann-Schwinger equation, N = 2
x = x_of_k(1.0, k)
green = np.array([[(1 - x) * principal_value(
    0, x, lambda y: polys(0, y, 1)[n] * polys(0, y, 1)[m])
    for m in range(2)] for n in range(2)])
s2 = s_zero(0, 1.0, k) * polys(0, x, 1)
inner = np.linalg.solve(np.eye(2) + green @ pot[0][:2, :2], s2)
tan_ls = -pi * s2 @ pot[0][:2, :2] @ inner
tan_j2 = j_matrix(0, 1.0, 2, k, pot[0])[0]
assert abs(tan_ls - tan_j2) < 1e-6

k_set = np.arange(3, 13) / 10
rms = {}
for l in (0, 1):
    reference = np.array([integrated_phase(l, q) for q in k_set])
    for size in (20, 80):
        got = np.array([np.arctan(j_matrix(l, 1.0, size, q, pot[l])[0]) for q in k_set])
        gap = phase_gap(got, reference)
        rms[l, size] = np.sqrt(np.mean(gap**2))
    assert np.max(np.abs(gap)) < 3e-3
    assert rms[l, 80] < rms[l, 20] / 3


def eigenvalue_phases(size, step):
    h, s = h0_and_overlap(0, 1.0, size)
    eps = eigh(h + pot[0][:size, :size], s, eigvals_only=True)
    eps = eps[(eps > 0.045) & (eps < 0.72)][::step]
    angle = np.arccos((eps - 0.5) / (eps + 0.5))
    return [(e, ((size + 1) * t) % pi, integrated_phase(0, sqrt(2 * e)))
            for e, t in zip(eps, angle)]


assert all(abs(phase_gap(a, b)) < 3e-3 for _, a, b in eigenvalue_phases(80, 6))

# --- output
print("Quadrature: kappa = 1 bohr^-1, l = 0, N =", N5)
print("j, x_j, E_j/Ha, Gauss w_j, omega_j/Ha, 1s population, density/Ha^-1")
for i in range(N5):
    print(f"{j5[i]} {x5[i]:.6f} {e5[i]:.6f} {gauss5[i]:.6f} {omega5[i]:.6f}"
          f" {pop5[i]:.6f} {density5[i]:.6f}")
print(f"sum of populations: {pop5.sum():.8f}")
print(f"<T> from 5 points, direct (Ha): {np.sum(pop5 * e5):.8f} {kinetic:.8f}")
print(f"<T^2> from 5 points, direct (Ha^2): {np.sum(pop5 * e5**2):.6f} {kinetic_sq:.6f}")
print("N=2: q, <(T+1/2)^-q> Gauss, direct (Ha^-q)")
for q, approx, true in exactness:
    print(f"{q} {approx:.8f} {true:.8f}")
hartree_ev = physical_constants['Hartree energy in eV'][0]
print(f"Scattering: k = {k} bohr^-1, E = {k*k/2:.4f} Ha = {k*k/2*hartree_ev:.4f} eV")
print(f"N=2 tan(delta): J-matrix {tan_j2:.8f}, Lippmann-Schwinger {tan_ls:.8f}")
tangent, parts = j_matrix(0, 1.0, 10, k, pot[0])
print("N=10 intermediates, l = 0 (atomic units):")
for name, value in zip(("s_9", "s_10", "c_9", "c_10", "g", "J_9,10"), parts):
    print(f"{name} = {value:.6f}")
print(f"theta = {theta:.6f} rad, tan(delta) = {tangent:.6f}")
print("N, delta(l=0)/rad, delta(l=1)/rad at k = 0.5")
for size in (5, 10, 20, 40, 80):
    d = [np.arctan(j_matrix(l, 1.0, size, k, pot[l])[0]) % pi for l in (0, 1)]
    print(f"{size} {d[0]:.5f} {d[1]:.5f}")
print(f"radial integration: {integrated_phase(0, k):.5f} {integrated_phase(1, k):.5f}")
print("rms phase error over k = 0.3 to 1.2 bohr^-1 (rad): l, N=20, N=80")
for l in (0, 1):
    print(f"{l} {rms[l, 20]:.2e} {rms[l, 80]:.2e}")
print("N=20, l=0: eigenvalue/Ha, delta from it/rad, integrated/rad")
for e, a, b in eigenvalue_phases(20, 2):
    print(f"{e:.6f} {a:.5f} {b:.5f}")
print("success")
```

Output:

```
Quadrature: kappa = 1 bohr^-1, l = 0, N = 5
j, x_j, E_j/Ha, Gauss w_j, omega_j/Ha, 1s population, density/Ha^-1
5 -0.866025 0.035898 0.083333 0.075185 0.155502 2.068249
4 -0.500000 0.166667 0.250000 0.201533 0.375000 1.860735
3 0.000000 0.500000 0.333333 0.523599 0.333333 0.636620
2 0.500000 1.500000 0.250000 1.813799 0.125000 0.068916
1 0.866025 6.964102 0.083333 14.585580 0.011165 0.000765
sum of populations: 1.00000000
<T> from 5 points, direct (Ha): 0.50000000 0.50000000
<T^2> from 5 points, direct (Ha^2): 0.916667 1.250000
N=2: q, <(T+1/2)^-q> Gauss, direct (Ha^-q)
1 1.25000000 1.25000000
2 1.75000000 1.75000000
3 2.56250000 2.62500000
Scattering: k = 0.5 bohr^-1, E = 0.1250 Ha = 3.4014 eV
N=2 tan(delta): J-matrix 3.42857143, Lippmann-Schwinger 3.42857143
N=10 intermediates, l = 0 (atomic units):
s_9 = -0.053967
s_10 = -0.238171
c_9 = 0.352720
c_10 = -0.242948
g = 0.260620
J_9,10 = 3.277528
theta = 2.214297 rad, tan(delta) = 1.772833
N, delta(l=0)/rad, delta(l=1)/rad at k = 0.5
5 1.04752 0.05052
10 1.05722 0.02661
20 1.04899 0.02673
40 1.04574 0.02677
80 1.04471 0.02660
radial integration: 1.04466 0.02603
rms phase error over k = 0.3 to 1.2 bohr^-1 (rad): l, N=20, N=80
0 2.83e-03 2.76e-04
1 2.81e-03 4.32e-04
N=20, l=0: eigenvalue/Ha, delta from it/rad, integrated/rad
0.066132 1.05789 1.05719
0.148468 1.03594 1.03490
0.288889 0.97665 0.97519
0.533065 0.89854 0.89654
success
```
